# The ballistic resistance floor of a GaN electron gas

**Question.** A GaN transistor channel holds $10^{13}$ electrons per square centimetre. Suppose that its contacts are made perfect and the distance between them is shrunk until no electron scatters on the way. How much resistance is left, how much of it belongs to each contact, and how does it change with density, temperature and the shape of the well?

**Answer.** Some resistance must remain, because a channel of finite width has a finite number of transverse modes and each can carry only a limited current at a given voltage. Its size follows from counting the modes.

## Counting the modes

Take a two-dimensional electron gas of sheet density $n$ and width $W$. At first let one subband be occupied, with one valley, two spin states per orbital state and an isotropic parabolic band of mass $m$. The temperature is zero and the bias is small. The channel joins two reservoirs that absorb every arriving electron and emit electrons in equilibrium.

In $k$ space the occupied states fill a disc of radius $k_F$. With two spins and one orbital state per area $(2\pi)^2$, per unit sample area,

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.$$

Hard side walls allow the transverse wave numbers $k_y=j\pi/W$, with $j=1,2,\dots$ A mode conducts at the Fermi energy if $k_y<k_F$, so a wide strip has

$$M=\frac{k_FW}{\pi}$$

conducting modes, spin not counted. As a test, the transverse Hamiltonian of a strip 200 nm wide was diagonalized. It has 50 levels below the Fermi energy; the formula gives 50.46, of which the whole part counts.

In one mode the velocity along the channel is $v=\hbar^{-1}dE/dk_x$. Counting both spins, the current carried by electrons emitted from the left is

$$I_{\rightarrow}=2e\int_0^\infty\frac{dk_x}{2\pi}\,v\,T_jf_L=\frac{2e}{h}\int dE\,T_jf_L .$$

Here $T_j$ is the probability that an electron entering in mode $j$ reaches the other reservoir, and $f_L$ is the occupation in the left reservoir. The velocity has cancelled against the density of states: slow electrons are more closely spaced in energy, and this compensates for their speed.

The right reservoir sends a similar current back. For elastic scattering the total transmission is the same in both directions. Indeed, the flux leaving through the left end, filled to capacity when both reservoirs are full, consists of reflected electrons and electrons transmitted from the right, so $M=\mathcal R+T'$. Electrons entering from the left obey $M=\mathcal R+T$, hence $T'=T=\sum_jT_j$. The occupations differ in an energy window of width $eV$, and the net current is

$$I=\frac{2e^2}{h}\,V\sum_{j=1}^{M}T_j\le\frac{2e^2}{h}\,MV .$$

Equality holds when every electron is transmitted. The lowest resistance, multiplied by width, is therefore

$$R_bW=\frac{h}{2e^2}\,\frac{\pi}{k_F}=\frac{h}{2e^2}\sqrt{\frac{\pi}{2n}} .$$

## The number and its scaling

For $n=10^{13}\ \mathrm{cm^{-2}}=10^{17}\ \mathrm{m^{-2}}$, $k_F=0.7927\ \mathrm{nm^{-1}}$. The modes are spaced by $\pi/k_F=3.963$ nm of channel width, which makes about 252 per micrometre. With $h/(2e^2)=12906.4\ \Omega$,

$$R_bW=12906.4\ \Omega\times3.963\times10^{-9}\ \mathrm m=5.115\times10^{-5}\ \Omega\,\mathrm m=0.0512\ \Omega\,\mathrm{mm}.$$

Half of this is $0.0256\ \Omega\,$mm per contact.

The resistance falls as $1/W$ at fixed density, and $R_bW$ falls as $n^{-1/2}$. Doubling the density to $2\times10^{13}\ \mathrm{cm^{-2}}$ would give $0.0362\ \Omega\,$mm if only one subband were occupied. In GaN wells like those modelled below, the second subband is already filling at that density, even at low temperature, and the floor is lower still. The dependence is weaker than that of the sheet resistance, which falls as $1/n$ at fixed mobility, because the number of modes follows the radius of the Fermi disc and not its area.

The mass does not appear. The degeneracy does: for $g$ equivalent spin and valley states, $k_F=\sqrt{4\pi n/g}$ and the conductance per orbital mode is $ge^2/h$. The conductance then scales as $g\,k_F\propto\sqrt g$, and the floor as $g^{-1/2}$.

The same result can be reached without side walls. The current density per unit width is an integral over the states moving to the right,

$$J=\frac{2e}{(2\pi)^2}\int_{k_x>0}d^2k\;v_x(f_L-f_R),\qquad f_L-f_R\simeq eV\,\delta(E-E_F).$$

For each $k_y$ between $-k_F$ and $k_F$, the integral over $k_x$ gives $\int dk_x\,v_x\,\delta(E-E_F)=1/\hbar$. The remaining integral over $k_y$ gives $2k_F$, so

$$\frac JV=\frac{2e^2}{4\pi^2\hbar}\,2k_F=\frac{2e^2}{h}\,\frac{k_F}{\pi}.$$

A direct sum over $k$ space at 20 K and 1 mV gives $0.05116\ \Omega\,$mm.

This form shows that what counts is the extent of the Fermi contour across the current. For an ellipse with masses $m_x$ along the current and $m_y$ across it, the semi-axes obey $k_xk_y=k_F^2$ at fixed density and $k_y/k_x=\sqrt{m_y/m_x}$. Hence $k_y=k_F(m_y/m_x)^{1/4}$, and the floor is multiplied by $(m_y/m_x)^{-1/4}$. A ratio of 1.10 lowers it by a little more than 2%. In the basal plane of GaN, hexagonal symmetry makes the effective mass isotropic near the band minimum, so this correction concerns other crystal planes.

## Why half belongs to each contact

Inside a ballistic channel, and within the energy window opened by the bias, the states moving right are full and those moving left are empty. The mean occupation is one half. Since a two-dimensional parabolic subband has a constant density of states, the local density corresponds to an electrochemical potential midway between those of the reservoirs. Half of the voltage therefore drops at each end.

A solution of the Boltzmann equation with isotropic elastic scattering shows how this is approached. For a channel of 0.02 mean free paths the transmission is 0.985, and the mean occupation runs only from 0.516 at the left end to 0.484 at the right end (0.515 and 0.485 when averaged over the first and last twentieth of the channel).

The division rests on symmetry. A two-terminal measurement gives the sum, and assigning $0.026\ \Omega\,$mm to one contact is a convention for equal contacts. It must also not be counted twice: a contact resistance obtained by extrapolating the total resistance to zero length already contains it.

## A channel that scatters

Let $l=v_F\tau$ be the mean free path, with $v_F=\hbar k_F/m$ and $\tau$ the scattering time. The mobility $\mu=e\tau/m$ gives $l=\hbar k_F\mu/e$, and the sheet resistance is

$$R_s=\frac1{ne\mu}=\frac{2\pi}{k_F^2}\,\frac{\hbar k_F}{e^2l}=\frac{h}{e^2k_Fl}.$$

The floor equals the resistance of a diffusive channel of length

$$\frac{R_bW}{R_s}=\frac{h\pi}{2e^2k_F}\,\frac{e^2k_Fl}{h}=\frac{\pi}{2}\,l .$$

For a mobility of $1800\ \mathrm{cm^2/Vs}$, $R_s=346.8\ \Omega$ per square and $l=93.9$ nm, so this length is 147.5 nm. In a channel much longer than that the floor is a small part of the total; in a shorter one it dominates.

To see how the two contributions combine, let $\theta$ be the angle between velocity and current, $f(x,\theta)$ the occupation and $\rho(x)$ its angular mean. The Boltzmann equation is

$$\cos\theta\,\frac{\partial f}{\partial x}=\frac{\rho-f}{l}.$$

Deep inside a long channel $\rho$ is linear, and $f=\rho-l\cos\theta\,\rho'$ solves the equation. Suppose that this form holds right up to the left contact, where the reservoir occupation is one, and require that the incoming flux be correct:

$$\int_{-\pi/2}^{\pi/2}\cos\theta\,(\rho-l\cos\theta\,\rho')\,d\theta=2\rho-\frac{\pi}{2}\,l\rho'=2 .$$

Then $\rho(0)=1-\frac{\pi}{4}l|\rho'|$. Each end adds an apparent length $\pi l/4$, both together add $\pi l/2$, and the total is $RW=R_sL+R_bW$.

The assumption is not quite right, because electrons coming from the reservoir are isotropic and do not have the $\cos\theta$ term. The numerical solution for channels of 10 and 20 mean free paths, extrapolated to zero length, gives an intercept 1.042 times the floor, or $0.0533\ \Omega\,$mm. For $L=1\ \mu$m the total is $0.347+0.053=0.400\ \Omega\,$mm, of which the intercept is 13%. This intercept is the zero-temperature one; at 300 K the thermal spread of energies raises it by about 6%, to $0.056\ \Omega\,$mm, if $\tau$ does not depend on energy and the mobility is kept the same. Both the factor 1.042 and the mean free path belong to isotropic elastic scattering; scattering by polar optical phonons, important in GaN at room temperature, is neither.

## Contacts that reflect

Let each interface transmit a fraction $t$ of the electrons, the same for all modes, and let successive reflections add without interference in a channel that does not scatter. Summing the paths with $0,1,2,\dots$ round trips gives

$$T_{\rm tot}=t^2\sum_{j=0}^{\infty}(1-t)^{2j}=\frac{t^2}{1-(1-t)^2}=\frac{t}{2-t}.$$

The resistance is $R_b/T_{\rm tot}=R_b(2/t-1)$, and each contact has

$$R_cW=R_bW\left(\frac1t-\frac12\right).$$

For $t=1$ this is half the floor. For $t\ll1$ it tends to $R_bW/t$, and the interface governs the result. A contact of $0.10\ \Omega\,$mm requires

$$\frac1t=\frac{0.10}{0.05115}+\frac12=2.455,\qquad t=0.407 .$$

A contact at four times its ideal resistance thus still transmits about two electrons in five, if all its excess resistance lies at such an interface.

## Temperature and bias

At finite temperature each energy contributes its own number of modes, proportional to $\sqrt E$, with $E$ measured from the subband bottom. At fixed density,

$$\frac{R_b(0)}{R_b(\mathcal T)}=\frac1{\sqrt{E_F}}\int_0^\infty\sqrt E\left(-\frac{df}{dE}\right)dE,$$

where $\mathcal T$ is the temperature and $E_F$ the Fermi energy at zero temperature. The constant density of states and the fixed density imply $\int_0^\infty f\,dE=E_F$. Integration by parts then gives $\int_0^\infty E(-df/dE)\,dE=E_F$, and the Cauchy–Schwarz inequality yields

$$\left[\int_0^\infty\sqrt E\left(-\frac{df}{dE}\right)dE\right]^2\le E_F\int_0^\infty\left(-\frac{df}{dE}\right)dE=E_Ff(0)\le E_F .$$

At fixed density, the ballistic resistance of a gas with one subband is therefore never below its zero-temperature value.

For $k_B\mathcal T\ll E_F$ the chemical potential stays at $E_F$ up to exponentially small terms. The leading thermal correction to the integral is $(\pi^2/6)(k_B\mathcal T)^2$ times the second derivative of $\sqrt E$, which is $-\tfrac14E_F^{-3/2}$. Hence

$$\frac{R_b(\mathcal T)}{R_b(0)}\simeq1+\frac{\pi^2}{24}\left(\frac{k_B\mathcal T}{E_F}\right)^2 .$$

With $m=0.2\,m_e$, $E_F=0.1197$ eV. At 300 K, where $k_B\mathcal T=0.0259$ eV, this formula gives a rise of 1.9%. The full integral gives $0.0524\ \Omega\,$mm, a rise of 2.5%; at 450 K it gives $0.0543\ \Omega\,$mm, a rise of 6%.

The opposite limit has another scaling law. When $k_B\mathcal T\gg E_F$, the occupation is $f=(E_F/k_B\mathcal T)\,e^{-E/k_B\mathcal T}$, and the integral equals $\tfrac12\sqrt\pi\,E_F/\sqrt{k_B\mathcal T}$. Therefore

$$\frac{R_b(\mathcal T)}{R_b(0)}=\frac{2}{\sqrt\pi}\sqrt{\frac{k_B\mathcal T}{E_F}} .$$

Since $E_F\propto n/m$, a dilute or hot gas has $R_bW\propto\sqrt{m\mathcal T}/n$. The mass has returned, because the thermal energy and not the density now sets the typical wave number.

Bias has a smaller effect here. At fixed density the two chemical potentials lie at $E_F\pm eV/2$, and averaging $\sqrt E$ over this window changes the current by the fraction $-(eV/E_F)^2/96$ to leading order. At 1 A/mm the floor takes 0.0512 V, so $eV/E_F=0.43$ and the reduction is about 0.2% at low temperature, as the $k$-space sum confirms; at 300 K it is about 0.3%.

## More than one subband

The assumption of a single subband matters more. At zero temperature, subbands with densities $n_i$ each add $\sqrt{n_i}$ to the conductance:

$$R_bW=\frac{h}{2e^2}\sqrt{\frac{\pi}{2}}\;\frac1{\sum_i\sqrt{n_i}},\qquad\Big(\sum_i\sqrt{n_i}\Big)^2=n+\sum_{i\ne j}\sqrt{n_in_j}\ge n .$$

Spreading the same electrons over more subbands lowers the resistance. For $N$ subbands the reduction is at most a factor $\sqrt N$, reached when they share the density equally.

The size of the effect was estimated from a self-consistent Hartree calculation at 300 K, with relative permittivity 9.5, a hard wall at the barrier and no exchange or correlation. A uniform field in the buffer, pushing electrons towards the barrier, was set to two values.

- At 0.05 MV/cm the gap between the lowest two subbands is 0.120 eV, about equal to the one-subband Fermi energy. The second subband holds 9.4% of the electrons and the higher ones 2.9%. The floor becomes $0.0455\ \Omega\,$mm, 11% below the zero-temperature value for one subband.
- At 0.20 MV/cm the gap is 0.137 eV, the second subband holds 6.6% and the floor is $0.0481\ \Omega\,$mm, 6% below that value.

These reductions already include the thermal rise. Compared with the one-subband result at the same 300 K, they are 13% and 8%. The last digits depend on the numerical grid: a more accurate integration of the potential raises the gaps by 1 to 2 meV, lowers the share of the second subband by about 0.3 percentage points and raises the floors by less than $0.0002\ \Omega\,$mm. The neglected physics matters more than the grid. A local-density exchange-correlation potential widens the gaps to 0.131 and 0.152 eV and raises the floors to $0.0468$ and $0.0494\ \Omega\,$mm, 9% and 3.5% below the one-subband value; a finite barrier of 0.45 eV shifts them back by less than 1%. The lowering also needs weak confinement: at a buffer field of 0.5 MV/cm the second subband holds under 2% of the electrons and the Hartree floor at 300 K is $0.0513\ \Omega\,$mm. For weakly confined wells, then, $0.051\ \Omega\,$mm is not a strict lower limit at this density.

## Beside a real device

The density, mass and mobility used here are rough typical values for a good GaN heterostructure at room temperature. Contact resistances of a few tenths of an $\Omega\,$mm are ordinary for alloyed contacts, and good regrown contacts reach roughly $0.1\ \Omega\,$mm or somewhat less. The latter are within a small factor of the ideal $0.026\ \Omega\,$mm, so the floor cannot be neglected in judging them. Real contacts also include the metal–semiconductor interface and the resistance of the doped region, which add to the floor. If the electron density is reduced near the contact edge, the mode count there sets the limit.

Nor is the doped region a reservoir with unlimited modes. Let it have $M_c$ modes, and let the electrons returning from the channel spread evenly over them. On the injecting side a fraction $M/M_c$ of the returning states in the bias window is empty, so the mean occupation there is $1-M/(2M_c)$. The other side has the mirror image. A voltage measured just inside the two doped regions is thus smaller than that between the reservoirs by the fraction $M/M_c$. For a layer 50 nm thick with $10^{20}$ electrons per cubic centimetre, this is about 3%.

A reported contact resistance below $0.026\ \Omega\,$mm at $10^{13}\ \mathrm{cm^{-2}}$ need not be wrong, since occupied higher subbands and the position of the voltage reference both lower the limit. In the cases computed here they do so by at most about 15 per cent, and by only a few per cent in a tightly confined well, not by a factor of two. A much smaller value would call for a check of the local density and of the extrapolation to zero length. The numerical output below lists the values behind these estimates.

## Table of computed values

```
sheet density: 1.0e+13 cm^-2
resistance quantum h/(2e^2): 12906.4 ohm
Fermi wave number: 0.7927 nm^-1
mode spacing pi/k_F: 3.963 nm
modes per micrometre: 252.3
modes counted in 200 nm strip: 50
modes by formula, 200 nm: 50.46
floor, total: 0.05115 ohm mm
floor, total in SI: 5.1152e-05 ohm m
floor, each contact: 0.02558 ohm mm
floor from k-space sum: 0.05116 ohm mm
floor at 2e13 cm^-2: 0.0362 ohm mm
rough GaN mass: 0.20 m_e
rough relative permittivity: 9.5
rough mobility: 1800 cm2/Vs
Fermi energy, one subband: 0.1197 eV
thermal energy at 300 K: 0.0259 eV
one-subband floor at 300 K: 0.0524 ohm mm
one-subband floor at 450 K: 0.0543 ohm mm
sheet resistance: 346.8 ohm per square
mean free path: 93.9 nm
channel length equal to floor: 147.5 nm
long-channel intercept / floor: 1.042
long-channel intercept: 0.0533 ohm mm
short-slab transmission, L = 0.02 l: 0.9848
short-slab occupation, left end: 0.515
short-slab occupation, right end: 0.485
chosen contact: 0.10 ohm mm
its interface transmission: 0.407
buffer field 0.05 MV/cm, first subband gap: 0.1203 eV
buffer field 0.05 MV/cm, lowest subband share: 87.7 %
buffer field 0.05 MV/cm, second subband share: 9.4 %
buffer field 0.05 MV/cm, higher subbands share: 2.9 %
buffer field 0.05 MV/cm, floor at 300 K: 0.0455 ohm mm
buffer field 0.05 MV/cm, change from one-subband 0 K floor: -11.0 %
buffer field 0.20 MV/cm, first subband gap: 0.1374 eV
buffer field 0.20 MV/cm, lowest subband share: 92.9 %
buffer field 0.20 MV/cm, second subband share: 6.6 %
buffer field 0.20 MV/cm, higher subbands share: 0.5 %
buffer field 0.20 MV/cm, floor at 300 K: 0.0481 ohm mm
buffer field 0.20 MV/cm, change from one-subband 0 K floor: -6.0 %
mass ratio m_y/m_x tried: 1.10
floor change from that ratio: -2.3 %
voltage across floor at 1 A/mm: 0.0512 V
current change from finite bias: -0.20 %
contact layer density, rough: 1e+20 cm^-3
contact layer thickness: 50 nm
channel modes / contact-layer modes: 3.2 %
```
